\section*{A nodal ring in a mirror plane and its fate under spin-orbit coupling}

\section*{Problem}

A crystal has a lattice of tetragonal shape with constants $a,c$ and one site per cell, carrying an $s$ and a $p_z$ orbital. The crystal itself may lack the fourfold axis. It must lack it whenever $P$ is absent, because a rotation by $\pi$ about $z$ times the mirror $z\to-z$ is an inversion. The plane $z=0$ through the sites is a mirror plane. Dimensionless angles $k_x,k_y,k_z$ (wave vector times lattice constant) label the Bloch states, and $S_i=\sin k_i$.

\begin{enumerate}
\item[(a)] Build a two-band model without spin and find where its bands cross.
\item[(b)] Decide whether the crossing needs inversion $P$ or time reversal $T$.
\item[(c)] Add spin and spin-orbit coupling. Which crossings survive in a nonmagnetic crystal with $P$, in one without $P$, and in a ferromagnet with its moment normal to the mirror plane or in it?
\end{enumerate}

\section*{A tempting solution}

Write $H=\mathbf d(\mathbf k)\cdot\boldsymbol\tau$ in the basis $(s,p_z)$. Without spin, $T$ is complex conjugation $K$ and $P$ is $\tau_z$, both with $\mathbf k\to-\mathbf k$. Their product $\tau_zK$ acts at fixed $\mathbf k$ and forces $d_x=0$. The two remaining conditions $d_y=d_z=0$ on three variables give a line. ``Hence $PT$ holds the ring together, and breaking $P$ and $T$ destroys it. Spin-orbit coupling respects the mirror, and the orbitals keep their parities $\pm1$ under it. Hence each spin copy keeps its ring in a nonmagnetic crystal.''

Both conclusions are wrong. The first takes a sufficient condition for a necessary one: the mirror may remove components of $\mathbf d$ by itself. The second uses the orbital parity as the mirror label, although a reflection also acts on the spin.

\section*{The spinless ring}

The mirror is $M=\tau_z$: it leaves $s$ unchanged, reverses $p_z$, and sends $k_z\to-k_z$. Since $\tau_z$ reverses $\tau_x$ and $\tau_y$, the symmetry
\[
\tau_zH(k_x,k_y,k_z)\tau_z=H(k_x,k_y,-k_z)
\]
makes $d_x,d_y$ odd and $d_z$ even in $k_z$. For example, hopping from $s$ to the $p_z$ orbitals above and below has amplitudes $V$ and $-V$, which sum to $V(e^{ik_z}-e^{-ik_z})=2iVS_z$. This is the upper right element of $vS_z\tau_y$ with $v=-2V$. We take
\begin{align}
H&=f\tau_z+vS_z\tau_y+uS_zS_y\tau_x,\label{h}\\
f&=-m+t(2-\cos k_x-\cos k_y)+t_z(1-\cos k_z)+wS_x.\nonumber
\end{align}
A term proportional to the unit matrix would shift both bands equally and move no crossing.

The energies are $\pm|\mathbf d|$. A crossing needs $vS_z=0$, hence $k_z=0$ or $\pi$. There $H=f\tau_z$, because the mirror forbids mixing of its two labels, and the single condition $f=0$ on two variables gives a curve. To see its shape, put $\bar t=\sqrt{t^2+w^2}$ and $\tan\delta=w/t$. Then $t\cos k_x-wS_x=\bar t\cos(k_x+\delta)$, and at $k_z=0$
\[
f=2t-m-\bar t\cos(k_x+\delta)-t\cos k_y .
\]
This grows with $|k_x+\delta|$ and with $|k_y|$. It is negative at the centre $(-\delta,0)$ for $m>0$ and small $w$, and positive on the cell boundary if $m$ is well below $2t$. The zero contour is then one closed ring. It can vanish by shrinking to a point, but a small mirror-symmetric change cannot gap it.

Take $m=0.2$, $t=0.8$, $t_z=0.4$, $v=0.6$, $w=0.05$ and $u=0.3$ eV, with $a=0.7$ nm and $c=0.4$ nm. On the $k_x$ axis $f=0$ gives
\[
k_x=-\delta\pm\arccos\frac{t-m}{\bar t},
\]
that is, $0.6625$ and $-0.7874$ rad, or $0.9465$ and $-1.1248$ nm$^{-1}$. At $k_z=\pi$ the smallest gap is $1.197$ eV, so there is no second ring.

\subsection*{Neither $P$, $T$ nor $PT$ is present}

$P$ and $T$ map $\mathbf k$ to $-\mathbf k$ and force equal energies there. The term $wS_x$ violates this: at $\mathbf k=(0.5,0.4,0.6)$ the gap is $0.6990$ eV, and at $-\mathbf k$ it is $0.6904$ eV.

This alone does not exclude a time reversal about a shifted origin. In \eqref{h}, $k_x$ enters only through $\cos(k_x+\delta)$, so phase factors on the orbitals that shift $k_x$ by $\delta$ remove $w$, and $T$ then holds in the shifted variable. To exclude this as well, add $w_0S_x$ times the unit matrix, with $w_0\ne0$. It changes no state, gap or crossing, but the two energies now add up to $2w_0S_x$. A shifted $P$ or $T$ would send $k_x$ to $q-k_x$. Keeping the sum unchanged needs $q=\pi$, while keeping the gap unchanged needs $q=-2\delta$. For small $w$ these conflict, so no form of $P$ or $T$ is left.

The product $PT$ could still exist. Suppose an antiunitary $A$ acts at fixed $\mathbf k$ and is independent of $\mathbf k$ up to a phase, as it is with one site per cell. A nondegenerate state then obeys $A|u\rangle=e^{i\chi}|u\rangle$, with that phase absorbed in $\chi$. Antiunitarity gives $\langle Au|\partial(Au)\rangle=\langle u|\partial u\rangle^*=-\langle u|\partial u\rangle$, while the phase relation gives $i\partial\chi+\langle u|\partial u\rangle$. Hence $i\langle u|\partial u\rangle=\tfrac12\partial\chi$ is a gradient, and the Berry curvature vanishes.

Here it does not. For the lower state $|-\rangle$, with $\Omega_{xy}=-2\,\mathrm{Im}\langle\partial_x u|\partial_y u\rangle$, perturbation theory gives $\langle+|\partial_i-\rangle=-\langle+|\partial_i\mathbf d\cdot\boldsymbol\tau|-\rangle/(2|\mathbf d|)$. The component of $|\partial_i-\rangle$ along $|-\rangle$ contributes a real number and drops out. Thus
\begin{align*}
\Omega_{xy}&=-\frac{1}{2|\mathbf d|^2}\,\mathrm{Im}\langle-|(\partial_x\mathbf d\cdot\boldsymbol\tau)(\partial_y\mathbf d\cdot\boldsymbol\tau)|-\rangle\\
&=\frac{\mathbf d\cdot(\partial_x\mathbf d\times\partial_y\mathbf d)}{2|\mathbf d|^3}
=\frac{uvS_z^2\cos k_y\,\partial_xf}{2|\mathbf d|^3}.
\end{align*}
The second line uses $\langle-|\boldsymbol\tau|-\rangle=-\mathbf d/|\mathbf d|$, then $\partial_x\mathbf d=(0,0,\partial_xf)$ and $\partial_y\mathbf d=(uS_z\cos k_y,0,\partial_yf)$. At the same $\mathbf k$ the formula and the phase around a small loop both give $0.2646$ rad$^{-2}$. The ring therefore exists without $P$, $T$ or $PT$. The model still has $T$ combined with the reflection $x\to-x$, which sends $\mathbf k$ to $(k_x,-k_y,-k_z)$, but the argument for the crossing in the plane used only $M$.

\subsection*{What the mirror does}

If both orbitals had the same mirror label, a mixing $\gamma\tau_x$ would be allowed in the plane. The gap there would be $2\sqrt{f^2+\gamma^2}$, at least $2\gamma$. Added to \eqref{h}, this term breaks the mirror. Minimizing over $S_z$ at fixed $S_y$ gives
\[
(\gamma+uS_yS_z)^2+v^2S_z^2\ \ge\ \frac{\gamma^2v^2}{v^2+u^2S_y^2}>0,
\]
so no crossing is left anywhere. For $\gamma=20$ meV the ring opens by $40$ meV in the plane; the smallest gap found off the plane is $38.0$ meV.

The mirror also fixes a Berry phase. Let a loop symmetric under $k_z\to-k_z$ cut the plane at $\mathbf k_1$ inside the ring and $\mathbf k_2$ outside. Let $U$ be the product of overlaps of successive lower-band states along its upper half. On the lower half use the states $M|u_j\rangle$. Moving $M$ onto the end states, where $M|u_{1,2}\rangle=\zeta_{1,2}|u_{1,2}\rangle$, turns the return product into $\zeta_1\zeta_2U^*$. The full product is $\zeta_1\zeta_2|U|^2=-|U|^2$, so the phase is $\pi$. A loop without this symmetry need not give $\pi$: for $(0.6625+0.3\cos\theta,\,0.3\sin\theta,\,0.3\sin\theta)$ it is $0.930\pi$.

\section*{Mirror labels with spin}

A reflection is inversion times a rotation by $\pi$ about $z$. Inversion leaves spin alone, and the rotation gives $e^{-i\pi\sigma_z/2}=-i\sigma_z$. Therefore
\[
M=-i\tau_z\sigma_z:\qquad s{\uparrow},\,p{\downarrow}\ \to\ -i,\qquad s{\downarrow},\,p{\uparrow}\ \to\ +i .
\]
In the mirror plane states with different labels cannot mix, and their crossing costs one condition. States with the same label form a $2\times2$ block whose three components must all vanish, which does not happen on a line without further reason. A same-spin $s$--$p$ crossing is thus protected; an opposite-spin $s$--$p$ crossing is not.

To follow this through, set $w=u=0$ and add
\[
H_{\rm so}=\lambda(S_x\tau_x\sigma_y-S_y\tau_x\sigma_x),\qquad g=\lambda\sqrt{S_x^2+S_y^2}.
\]
Time reversal $i\sigma_yK$ reverses $S_i$ and $\sigma_i$; inversion $\tau_z$ reverses $S_i$ and $\tau_x$; the mirror reverses $\tau_x$ and $\sigma_{x,y}$. Each leaves $H_{\rm so}$ unchanged. Use $\lambda=0.05$ eV.

One lemma gives all the spectra. If $H=N+C$ with $NC=-CN$ and $C^2=q^2$, then $N\phi=r\phi$ implies $N(C\phi)=-rC\phi$. In the space of $\phi$ and $C\phi/q$, $N$ is diagonal with entries $r,-r$ and $C$ exchanges the two with strength $q$. Hence $E=\pm\sqrt{r^2+q^2}$.

\subsection*{Nonmagnetic, with $P$}

The matrices $\tau_z,\tau_y,\tau_x\sigma_y,\tau_x\sigma_x$ anticommute pairwise, so
\[
E=\pm\sqrt{f^2+v^2S_z^2+g^2},\qquad\text{each twice.}
\]
A zero would need $S_x=S_y=S_z=0$ and $f=0$ together, but $f\ne0$ at those points for our parameters. No crossing between the doublets survives. On the $k_x$ axis the former ring lies at $\cos k_0=1-m/t=0.75$, so $k_0=0.7227$ rad ($1.03$ nm$^{-1}$) and $2g=2\lambda\sin k_0=66.1$ meV. The smallest gap, $66.0$ meV, lies slightly inside the ring because $g$ falls toward the centre.

The reason is general. $\Theta=PT$ commutes with $M$, so $M\psi=i\psi$ gives $M\Theta\psi=\Theta(i\psi)=-i\Theta\psi$. Each doublet contains both labels, and two doublets repel. The argument fails if mirror and inversion centre are offset by $c/4$. Then $PM$ and $MP$ differ by a translation through $c$, a factor $-1$ at $k_z=\pi$. Partners there share a label, and two doublets with opposite labels can cross.

\subsection*{Nonmagnetic, without $P$}

Add $b\,\tau_z\sigma_z$ with $b=\beta S_x$. It respects $T$ and $M$ but not $P$, and raises the $-i$ states by $b$ while lowering the $+i$ states by $b$. It commutes with $f\tau_z+H_{\rm so}$, whose eigenvalues are $\pm R$ with $R^2=f^2+g^2$, and $\tau_y$ anticommutes with both. The lemma with $C=vS_z\tau_y$ gives
\[
E=\pm\sqrt{v^2S_z^2+(R\pm b)^2}.
\]
At half filling the gap closes where $S_z=0$ and $R=|b|$, or
\[
f^2+\lambda^2S_y^2=(\beta^2-\lambda^2)S_x^2 .
\]
For $|\beta|<|\lambda|$ this has no solution here, since it would need $S_x=S_y=f=0$. For $|\beta|>|\lambda|$ the left side is smaller than the right at $(\pm k_0,0)$ and not smaller on the line $k_x=0$. For $\beta=0.08$ eV, used below, two separate closed rings appear, one around each point. Unrealistically large $|\beta|$, above about $1.15$ eV, would add crossings at $k_z=\pi$.

With $\beta=0.03$ eV the smallest gap is $26.4$ meV, near $2(\lambda-\beta)\sin k_0$. With $\beta=0.08$ eV one ring meets the $k_x$ axis at $0.6483$ and $0.8041$ rad ($0.926$ and $1.149$ nm$^{-1}$), the other at the opposite points. The number of occupied $-i$ states is $2$ at $-k_0$, $1$ near the centre and $0$ at $+k_0$; each change marks a protected crossing.

Spin splitting alone is not enough. A splitting $\alpha S_x\sigma_z$ common to both orbitals moves $s{\uparrow}$ and $p{\downarrow}$ in opposite directions. The lemma with $C=H_{\rm so}$ gives $E=\pm\sqrt{g^2+(D\pm\alpha S_x)^2}$, where $D^2=f^2+v^2S_z^2$. Where $g=0$, $S_x=0$ as well and $D\ne0$, so the gap stays open. For $\alpha=0.08$ eV its smallest in-plane value is $58.6$ meV.

\subsection*{Ferromagnet, moment normal to the plane}

The exchange term $J\sigma_z$ keeps $M$ and breaks $T$. Replacing $\alpha S_x$ by $J$,
\[
E=\pm\sqrt{g^2+(D\pm J)^2}.
\]
The two lowest bands meet exactly where $D=0$: the same-spin ring survives in its original place. For $J=0.5$ eV its energy on the $k_x$ axis is $-\sqrt{J^2+\lambda^2\sin^2k_0}=-0.501$ eV; a second copy lies at positive energy. One electron per cell does not put the Fermi level on the ring here, because the second band sinks below it where $D$ exceeds about $2J$.

Opposite-spin crossings lie at zero energy on the surface $D=J$ when $\lambda=0$. In the mirror plane this means $k_x=1.4455$ rad on the axis, where coupling opens $2\lambda\sin k_x=99.2$ meV. Points with $g=0$ escape. On the line $k_x=k_y=0$, $D^2=J^2$ reads, in eV$^2$,
\[
0.40-0.16\cos k_z-0.20\cos^2k_z=0.25,
\]
with the solutions $k_z=\pm0.984$ rad. These points lie off the mirror plane. The states that meet there are nearly equal mixtures of $s$ and $p_z$, one with spin up and one with spin down. A rotation by $\pi$ about $z$ multiplies them by $-i$ and $+i$, so a twofold axis is enough to hold the crossing on this line. The splitting grows linearly in all three directions, so these are Weyl points: a small perturbation that breaks the axis moves them but does not open a gap.

$P$ is still present in this ferromagnet, but it is not needed. With $\beta=0.08$ and $\alpha=0.04$ eV added, the mirror remains while $P$ and $T$ are broken. The ring moves to $0.828$ rad on the positive $k_x$ axis, and the gap found on 24 rays around it is at most $1.1\times10^{-8}$ eV, zero within numerical resolution.

\subsection*{Ferromagnet, moment in the plane}

$J\sigma_x$ is reversed by $M$, so the protection by $M$ is lost. Now $C=\lambda S_x\tau_x\sigma_y$ anticommutes with all other terms, and these have eigenvalues $\pm D'\pm J$ with $D'^2=D^2+\lambda^2S_y^2$:
\[
E=\pm\sqrt{\lambda^2S_x^2+(D'\pm J)^2}.
\]
The lowest two bands meet where $D'=0$, at $(\pm k_0,0,0)$. At $(0,k_0,0)$ they are split by $2\lambda\sin k_0=66.1$ meV. Near the two points the $\sigma_x=-1$ states obey, to first order in $\lambda$ and apart from a constant,
\[
H\simeq\pm t\sin k_0\,(k_x\mp k_0)\tau_z+vk_z\tau_y+\lambda k_y\tau_x .
\]
All three components are linear, so these are Weyl points, with opposite charges because the first slope changes sign. The Berry flux of the lowest band through small closed surfaces, divided by $2\pi$, is $+1$ and $-1$. Turning the moment from $z$ to $x$ thus replaces the ring between the two lowest bands by two points.

At half filling a ring remains, but in another plane. The middle two bands meet where $S_x=0$ and $D'=J$, which for our parameters is a closed curve around the origin in the plane $k_x=0$. The reflection $x\to-x$ keeps a moment along $x$ and leaves both orbitals unchanged, so it acts as $-i\sigma_x$. The bands that meet have opposite $\sigma_x$ and cannot mix in that plane. This vertical mirror is an extra symmetry of the model, not one the problem assumes. Without it the term $\kappa S_z\tau_x\sigma_z$, which respects $P$, $T$ and $M$, is allowed. It joins $C$, so $\lambda^2S_x^2$ becomes $\lambda^2S_x^2+\kappa^2S_z^2$, and the ring shrinks to the two points with $S_x=S_z=0$ and $D'=J$. For $\kappa=20$ meV the gap on the $k_z$ axis is $2\kappa\sin(0.984)=33$ meV. For a moment in a general in-plane direction the model with $\kappa=0$ still shows a line, but no mirror holds it and the same term opens it. The two Weyl points between the lowest bands, at $D'=0$, are not affected.

\section*{The numbers beside a real case}

A spin-orbit gap of tens of meV is the order of magnitude calculated for CaAgAs. That crystal is hexagonal, lacks inversion and is not magnetic; the tetragonal lattice, the ring radius, $J$ and $\beta$ are model choices, not values fitted to it. Three omissions affect the use of the nonmagnetic model with $P$, whose gap is $66$ meV. At $300$ K, $k_BT=25.9$ meV and $e^{-E_g/2k_BT}=0.28$, so thermal carriers are not frozen out. Real rings are not flat in energy: an assumed common term of $30$ meV times $(\cos k_x-\cos k_y)$, allowed if the crystal lacks the fourfold axis, shifts the ring by $\mp7.5$ meV on the two axes and lowers the indirect gap to $51$ meV. Finally, $p_x,p_y$ levels assumed $1$ eV below $p_z$, with atomic coupling $0.2$ eV, push $p_z$ up by $17.9$ meV. Half of this adds to $m$ and enlarges the ring radius by $2.3\%$. The numerical output lists these values with their inputs.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constants a, c = 0.7, 0.4 nm
m, t, tz, v = 0.2, 0.8, 0.4, 0.6 eV
w, u, gamma = 0.05, 0.3, 0.02 eV
lambda, J = 0.05, 0.5 eV
beta below / above threshold = 0.03 / 0.08 eV
SPINLESS MODEL
ring crossing at +kx = 0.6625 rad = 0.9465 nm^-1
ring crossing at -kx = 0.7874 rad = 1.1248 nm^-1
largest gap found on 24 rays = 8.2e-09 eV
lower-band mirror label at (0,0), (pi,pi) = +1, -1
smallest gap in plane kz=pi = 1.1970 eV
smallest gap on grid at kz=0.1 rad = 119.82 meV
test point (kx,ky,kz) = (0.5, 0.4, 0.6) rad
gap at k, at -k = 0.6990, 0.6904 eV
Berry curvature at k: loop 0.26462, formula 0.26462 rad^-2
in-plane gap with mixing gamma = 40.0 meV
smallest gap found in 3D with gamma = 37.96 meV
Berry phase, mirror-symmetric loop = 1.000000 pi
Berry phase, asymmetric loop = 0.9302 pi
SPIN-ORBIT COUPLING (w = u = 0)
uncoupled ring on kx axis = 0.7227 rad = 1.0325 nm^-1
P and T: smallest gap = 65.98 meV
P and T: largest ray-minimum gap = 68.25 meV
P broken, beta=0.03 eV: smallest gap = 26.43 meV
P broken, beta=0.08 eV: ring meets kx axis at 0.6483, 0.8041 rad
  the same = 0.9261, 1.1487 nm^-1 (and mirror image at -kx)
  occupied -i states at kx=-k0, 0.05, +k0: 2, 1, 0
common splitting 0.08 eV: smallest in-plane gap = 58.64 meV
moment along z: largest band 1-2 gap on ring = 4.6e-09 eV
moment along z: ring energy on kx axis = -0.50109 eV
only mirror left: ring on kx axis = 0.8283 rad
only mirror left: largest band 1-2 gap = 1.1e-08 eV
opposite-spin crossing at kx = 1.4455 rad, gap opened = 99.21 meV
half filling, axis touching at kz = 0.9837 rad = 2.4593 nm^-1
moment along x: gap at (k0,0) = 0.0e+00 eV, at (0,k0) = 66.14 meV
Weyl charges at +k0, -k0 = +1.000, -1.000
NEGLECTED EFFECTS
kT at 300 K = 25.85 meV, exp(-gap/2kT) = 0.279
assumed ring dispersion amplitude = 30 meV
indirect gap with that dispersion = 51.11 meV
assumed p-shell coupling, px/py distance = 0.2, 1.0 eV
p_z level shift = 17.89 meV
ring radius change from it = 2.32 %
\end{verbatim}
